# Random Overhauser Field and Electron Spin Dephasing in a GaAs Dot: a numerical check

```python
"""
Result under test: an electron spread over N nuclei of spin I with random
orientation feels a nuclear (Overhauser) field whose every component has
    sigma = B_full * sqrt((I + 1) / (3 I N)),
and its ensemble coherence in a large external field falls as
    exp(-(t / T2star)**2),  T2star = sqrt(2) / (gamma * sigma).
B_full: field of fully polarized nuclei; gamma = |g| mu_B / hbar (|g|/2 in
atomic units); N = (sum w)^2 / sum w^2 with w the electron density at a nucleus.
At zero external field the spin along its initial axis follows
    1/3 + (2/3)(1 - x^2) exp(-x^2/2),  x = gamma * sigma * t.
Dot: lateral density exp(-r^2/ell^2)/(pi ell^2), well density (2/L) cos^2(pi z/L).
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

pc = sc.physical_constants
tesla_per_au = pc["atomic unit of mag. flux density"][0]
second_per_au = pc["atomic unit of time"][0]
mu_b_ev = pc["Bohr magneton in eV/T"][0]
k_ev = sc.k / sc.e
hartree_ev = pc["Hartree energy in eV"][0]
bohr_nm = pc["Bohr radius"][0] * 1e9

# inputs: the stated values, then rough values for a gated dot in a narrow GaAs well
spin = 1.5
n_nuclei = 1.0e6
b_full = 5.3             # T
g_abs = 0.44
cell = 0.565             # nm, cubic cell edge
well = 10.0              # nm
b_ext = 0.1              # T
temperature = 0.1        # K
mass = 0.067             # electron masses
barrier = 0.25           # eV
nmr = 1.0e7              # Hz/T, rough nuclear resonance frequency per tesla

# main results through atomic units
sigma = b_full * np.sqrt((spin + 1) / (3 * spin * n_nuclei))
sigma_au = sigma / tesla_per_au
gamma_au = g_abs / 2
t2_au = np.sqrt(2) / (gamma_au * sigma_au)
t2 = t2_au * second_per_au
t_min = np.sqrt(3) / (gamma_au * sigma_au) * second_per_au
s_min = 1 / 3 - 4 / 3 * np.exp(-1.5)
short_field = b_full / np.sqrt(n_nuclei)
short_time = second_per_au / (gamma_au * short_field / tesla_per_au)
splitting = g_abs * mu_b_ev * b_full
site_volume = cell**3 / 8
ell = np.sqrt(3 * n_nuclei * site_volume / (4 * np.pi * well))

# test: operator traces for three unequally coupled spins 3/2
m_values = np.array([1.5, 0.5, -0.5, -1.5])
iz = np.diag(m_values)
raising = np.diag(np.sqrt(spin * (spin + 1) - m_values[1:] * (m_values[1:] + 1)), 1)
ix = (raising + raising.T) / 2
couplings = np.array([0.7, 1.0, 1.6])


def total_operator(single):
    total = np.zeros((64, 64))
    for site, coupling in enumerate(couplings):
        factors = [np.eye(4)] * 3
        factors[site] = single
        total += coupling * np.kron(np.kron(factors[0], factors[1]), factors[2])
    return total


hz, hx = total_operator(iz), total_operator(ix)
variance_law = spin * (spin + 1) / 3 * np.sum(couplings**2)
assert abs(np.trace(hz @ hz) / 64 - variance_law) < 1e-10
assert abs(np.trace(hx @ hx) / 64 - variance_law) < 1e-10
assert abs(np.trace(hx @ hz)) < 1e-10
assert abs(np.linalg.eigvalsh(hx)[-1] - spin * couplings.sum()) < 1e-10

# test: sum over the actual zincblende sites; each basis atom gives a product sum
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
cells = np.arange(-400, 401)


def site_sum(power):
    total = 0.0
    for offset in basis:
        x, y, z = [(cells + shift) * cell for shift in offset]
        vertical = np.where(abs(z) < well / 2, np.cos(np.pi * z / well)**2, 0.0)
        total += (np.exp(-power * x**2 / ell**2).sum()
                  * np.exp(-power * y**2 / ell**2).sum() * (vertical**power).sum())
    return total


sum_w, sum_w2 = site_sum(1), site_sum(2)
n_lattice = sum_w**2 / sum_w2
field_scale = b_full / (spin * sum_w)
sigma_lattice = field_scale * np.sqrt(spin * (spin + 1) / 3 * sum_w2)
assert abs(n_lattice / n_nuclei - 1) < 2e-3
assert abs(sigma_lattice / sigma - 1) < 1e-3

# test: coherence at T2star as a product of single-nucleus averages over the dot
# u = r^2/ell^2; midpoint quadrature of the logarithm of the product
du, dz = 0.01, well / 200
u = (np.arange(4000) + 0.5) * du
z = -well / 2 + (np.arange(200) + 0.5) * dz
density = (np.exp(-u)[:, None] / (np.pi * ell**2)
           * 2 / well * np.cos(np.pi * z / well)[None, :]**2)
gamma_si = g_abs * mu_b_ev * sc.e / sc.hbar
angle = gamma_si * t2 * b_full / spin * site_volume * density
# one-nucleus average minus one, written without cancellation
average_m1 = -(np.sin(angle / 4)**2 + np.sin(3 * angle / 4)**2)
log_product = np.log1p(average_m1).sum() * np.pi * ell**2 * du * dz / site_volume
coherence_t2 = np.exp(log_product)
assert abs(coherence_t2 - np.exp(-1)) < 1e-4


# test: exact quantum dynamics, one electron coupled equally to many spins 3/2
def exact_dynamics(count, field_ratio, x_values):
    """Spin along its axis and coherence; field_ratio = external field / sigma."""
    probability = np.array([1.0])
    for _ in range(count):
        probability = np.convolve(probability, np.full(4, 0.25))
    centre = 3 * count // 2
    width = np.sqrt(1.25 * count)
    j_max = min(int(6.5 * width), centre - 1)
    j = np.arange(j_max + 1)[:, None]
    m = np.arange(-j_max, j_max + 1)[None, :]
    per_state = probability[centre + j] - probability[centre + j + 1]
    weight = np.where(abs(m) <= j, per_state, 0.0)
    assert abs(weight.sum() - 1) < 1e-6
    omega = field_ratio * width
    d_up, d_dn = (omega + m + 0.5) / 2, (omega + m - 0.5) / 2
    v_up2 = np.maximum(j * (j + 1) - m * (m + 1), 0) / 4
    v_dn2 = np.maximum(j * (j + 1) - m * (m - 1), 0) / 4
    r_up, r_dn = np.sqrt(d_up**2 + v_up2), np.sqrt(d_dn**2 + v_dn2)
    along, coherence = [], []
    for x in x_values:
        t = x / width
        along.append(np.sum(weight * (1 - 2 * v_up2 / r_up**2 * np.sin(r_up * t)**2)))
        amp_up = np.cos(r_up * t) - 1j * d_up / r_up * np.sin(r_up * t)
        amp_dn = np.cos(r_dn * t) + 1j * d_dn / r_dn * np.sin(r_dn * t)
        coherence.append(abs(np.sum(weight * amp_up * amp_dn.conj())))
    return np.array(along), np.array(coherence)


x_grid = np.arange(0, 5.001, 0.05)
zero_field_law = 1 / 3 + 2 / 3 * (1 - x_grid**2) * np.exp(-x_grid**2 / 2)
along_100, _ = exact_dynamics(100, 0.0, x_grid)
along_400, _ = exact_dynamics(400, 0.0, x_grid)
error_100 = np.max(abs(along_100 - zero_field_law))
error_400 = np.max(abs(along_400 - zero_field_law))
assert error_400 < 5e-3 and error_400 < 0.5 * error_100
assert abs(x_grid[np.argmin(along_400)] - np.sqrt(3)) < 0.1
assert abs(along_400.min() - s_min) < 5e-3
_, coherence_400 = exact_dynamics(400, b_ext / sigma, x_grid)
error_high = np.max(abs(coherence_400 - np.exp(-x_grid**2 / 2)))
assert error_high < 0.01

# neglected: unequal couplings of As, 69Ga, 71Ga (rough relative values)
fractions = np.array([0.5, 0.30, 0.20])
relative = np.array([1.0, 0.80, 1.05])
isotope_factor = np.sqrt(fractions @ relative**2) / (fractions @ relative)

# neglected: transverse field, thermal polarization, nuclear motion
transverse_spread = sigma**2 / b_ext
ratio = sc.h * nmr * b_ext / (sc.k * temperature)
boltzmann = np.exp(m_values * ratio)
polarization = (m_values @ boltzmann) / boltzmann.sum() / spin
assert abs(polarization / ((spin + 1) * ratio / 3) - 1) < 1e-4
thermal_field = b_full * polarization
peak_factor = density.max() * site_volume * n_nuclei
assert abs(peak_factor - 8 / 3) < 0.03
knight_angle = peak_factor * splitting * sc.e / (spin * n_nuclei) / (2 * sc.hbar) * t2
neighbour = np.sqrt(3) / 4 * cell * 1e-9
dipole_hz = sc.mu_0 / (4 * np.pi) * sc.h * nmr**2 / neighbour**3
dipole_angle = 2 * np.pi * dipole_hz * t2

# neglected: excited orbitals of the lateral harmonic confinement
orbital = hartree_ev * bohr_nm**2 / (mass * ell**2)
excited_4k = 1 - (1 - np.exp(-orbital / (k_ev * 4.2)))**2


# neglected: leakage through finite barriers, same mass everywhere
def participation_length(height, points):
    step = 3 * well / points
    grid = -1.5 * well + (np.arange(points) + 0.5) * step
    kinetic = hartree_ev * bohr_nm**2 / (2 * mass * step**2)
    potential = np.where(abs(grid) > well / 2, height, 0.0)
    _, vector = eigh_tridiagonal(2 * kinetic + potential,
                                 np.full(points - 1, -kinetic),
                                 select="i", select_range=(0, 0))
    weight = vector[:, 0]**2
    return step * weight.sum()**2 / np.sum(weight**2), weight[abs(grid) > well / 2].sum()


hard_length, _ = participation_length(1e4, 1200)
assert abs(hard_length / (2 * well / 3) - 1) < 0.01
coarse_length, _ = participation_length(barrier, 600)
soft_length, leaked = participation_length(barrier, 1200)
mesh_shift = abs(soft_length - coarse_length)
assert mesh_shift < 0.01
leak_factor = np.sqrt(2 * well / 3 / soft_length)

# other meaning of N: nuclei inside the cylinder that holds 90 % of the density
inside = np.exp(-u[u < np.log(10)]).sum() * du
assert abs(inside - 0.9) < 0.002
contour_ratio = np.log(10) * 3 / 4
sigma_contour = sigma * np.sqrt(contour_ratio)
t2_contour = t2 / np.sqrt(contour_ratio)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Nuclei N (participation number)", n_nuclei)
show("Field at full polarization", b_full, "T")
show("g-factor magnitude", g_abs)
show("Spin factor sqrt((I+1)/(3I))", np.sqrt((spin + 1) / (3 * spin)))
show("Sigma, one field component", sigma * 1e3, "mT")
show("Sigma in atomic units", sigma_au, "a.u.")
show("Rms length of field vector", np.sqrt(3) * sigma * 1e3, "mT")
show("Electron splitting at full polarization", splitting, "eV")
show("Precession rate gamma*sigma", gamma_si * sigma * 1e-9, "rad/ns")
show("T2star (1/e of coherence)", t2 * 1e9, "ns")
show("T2star in atomic units", t2_au, "a.u.")
show("Short estimate of field", short_field * 1e3, "mT")
show("Short estimate of time", short_time * 1e9, "ns")
show("Zero field: time of minimum", t_min * 1e9, "ns")
show("Zero field: spin at minimum", s_min)
show("Cubic cell edge", cell, "nm")
show("Well width", well, "nm")
show("Lateral length ell", ell, "nm")
show("N from lattice sum", n_lattice, "", 6)
show("Sigma from lattice sum", sigma_lattice * 1e3, "mT")
show("Coherence at T2star from product over nuclei", coherence_t2, "", 5)
show("Zero-field law, largest error, 100 spins", error_100, "", 2)
show("Zero-field law, largest error, 400 spins", error_400, "", 2)
show("High-field law, largest error on the time grid, 400 spins", error_high, "", 2)
show("External field", b_ext, "T")
show("Temperature", temperature, "K")
show("Isotope factor on sigma", isotope_factor)
show("Spread from transverse nuclear field", transverse_spread * 1e3, "mT", 2)
show("Nuclear resonance frequency per tesla (rough)", nmr * 1e-6, "MHz/T")
show("Thermal nuclear polarization", polarization, "", 2)
show("Mean field from thermal polarization", thermal_field * 1e3, "mT", 2)
show("Peak coupling over N-average coupling", peak_factor, "", 3)
show("Nuclear turn in electron field during T2star", knight_angle, "rad", 2)
show("Nuclear dipole coupling of neighbours", dipole_hz, "Hz", 2)
show("Dipole turn scale of one neighbour pair in T2star", dipole_angle, "rad", 2)
show("Effective mass", mass, "electron masses")
show("Orbital spacing", orbital, "eV", 3)
show("Thermal energy at working temperature", k_ev * temperature, "eV", 3)
show("Excited-orbital fraction at 4.2 K", excited_4k, "", 2)
show("Barrier height", barrier, "eV")
show("Density leaked into barriers", leaked, "", 2)
show("Participation length, hard walls", 2 * well / 3, "nm")
show("Participation length, finite barriers", soft_length, "nm")
show("Its shift on halving the mesh step", mesh_shift, "nm", 2)
show("Leakage factor on sigma at fixed ell", leak_factor, "", 3)
show("90 % contour count over participation number", contour_ratio)
show("Sigma if the million is the 90 % count", sigma_contour * 1e3, "mT", 3)
show("T2star if the million is the 90 % count", t2_contour * 1e9, "ns", 3)
print("every check passed")
```

Printed output:

```
Nuclei N (participation number): 1e+06
Field at full polarization: 5.3 T
g-factor magnitude: 0.44
Spin factor sqrt((I+1)/(3I)): 0.7454
Sigma, one field component: 3.95 mT
Sigma in atomic units: 1.681e-08 a.u.
Rms length of field vector: 6.842 mT
Electron splitting at full polarization: 0.000135 eV
Precession rate gamma*sigma: 0.1529 rad/ns
T2star (1/e of coherence): 9.252 ns
T2star in atomic units: 3.825e+08 a.u.
Short estimate of field: 5.3 mT
Short estimate of time: 4.876 ns
Zero field: time of minimum: 11.33 ns
Zero field: spin at minimum: 0.03583
Cubic cell edge: 0.565 nm
Well width: 10 nm
Lateral length ell: 23.2 nm
N from lattice sum: 999998
Sigma from lattice sum: 3.95 mT
Coherence at T2star from product over nuclei: 0.36789
Zero-field law, largest error, 100 spins: 0.0028
Zero-field law, largest error, 400 spins: 0.00071
High-field law, largest error on the time grid, 400 spins: 0.0028
External field: 0.1 T
Temperature: 0.1 K
Isotope factor on sigma: 1.006
Spread from transverse nuclear field: 0.16 mT
Nuclear resonance frequency per tesla (rough): 10 MHz/T
Thermal nuclear polarization: 0.0004
Mean field from thermal polarization: 2.1 mT
Peak coupling over N-average coupling: 2.65
Nuclear turn in electron field during T2star: 0.0017 rad
Nuclear dipole coupling of neighbours: 4.5e+02 Hz
Dipole turn scale of one neighbour pair in T2star: 2.6e-05 rad
Effective mass: 0.067 electron masses
Orbital spacing: 0.00211 eV
Thermal energy at working temperature: 8.62e-06 eV
Excited-orbital fraction at 4.2 K: 0.0058
Barrier height: 0.25 eV
Density leaked into barriers: 0.032
Participation length, hard walls: 6.667 nm
Participation length, finite barriers: 8.919 nm
Its shift on halving the mesh step: 8.2e-05 nm
Leakage factor on sigma at fixed ell: 0.865
90 % contour count over participation number: 1.727
Sigma if the million is the 90 % count: 5.19 mT
T2star if the million is the 90 % count: 7.04 ns
every check passed
```
